EQUAL-AREA RULE FOR A BROAD CURRENT FILAMENT

Conventions. y runs along the finger of a clamp, t is time, and subscripts y, t, u, V on a function denote partial derivatives. The internal state u(y,t) is dimensionless and obeys

u_t = D u_yy + f(u,V).

D is the lateral diffusivity, and f has the unit 1/time. The electrodes are equipotentials, so V does not depend on y. On a voltage interval V_h < V < V_t, f has three consecutive zeros u₁ < u₂ < u₃, with f < 0 on (u₁,u₂), f > 0 on (u₂,u₃), and f_u < 0 at u₁ and u₃. The dim state is u₁, the bright state u₃. At V_h the states u₂ and u₃ merge; at V_t the states u₁ and u₂ merge. Voltage feeds the state: f_V > 0 for u₁ ≤ u ≤ u₃. The signed area is

A(V) = ∫ f(u,V) du, from u₁ to u₃.

PROBLEM 1. The necessary condition

A wall at rest has u → u₁ for y → −∞ and u → u₃ for y → +∞, with u_y → 0 on both sides. What does this demand of A?

Solution. At rest, D u_yy + f = 0. Multiply by u_y:

d/dy [½ D u_y²] + f u_y = 0.

Integrate over all y. The bracket vanishes at both ends, and f u_y dy = f du. Hence

A(V) = 0.

The negative lobe of f between u₁ and u₂ and the positive lobe between u₂ and u₃ have equal areas. The reflection y → −y leaves the equation unchanged, so both walls of a filament inside the finger obey the same condition.

PROBLEM 2. Existence, and a single voltage

Show that A = 0 is also sufficient, and that it holds at exactly one voltage V_co between V_h and V_t.

Solution. Let A = 0 and define G(u) = −∫ f du′ from u₁ to u. On (u₁,u₂] the integrand f is negative, so G > 0. On [u₂,u₃) the condition A = 0 gives G(u) = ∫ f du′ from u to u₃, again positive. The first-order equation

u_y = √(2G/D)

therefore has a rising solution between u₁ and u₃. Differentiation gives D u_yy = dG/du = −f, which is the equation at rest. Near u₁ and u₃, G is quadratic in the distance from the state, because f_u ≠ 0 there. The distance then decays exponentially in y, and the solution joins the two plateaus. A wall exists.

Now vary V. The limits u₁ and u₃ move with V, but f vanishes at both, so

dA/dV = ∫ f_V du > 0, from u₁ to u₃.

As V → V_h the positive lobe closes and A < 0. As V → V_t the negative lobe closes and A > 0. A is continuous and increasing, so it has one zero, V_co.

PROBLEM 3. The wall away from V_co

Let a wall of fixed shape move toward the dim side at speed c: u = U(ξ), ξ = y + ct, with the dim state at the left. Find the sign of c.

Solution. Insertion gives c U′ = D U″ + f(U,V). Multiply by U′ and integrate over ξ. The D term vanishes as in Problem 1:

c ∫ U′² dξ = A(V).

The integral is positive, so c has the sign of A. Above V_co the bright region grows; below V_co it shrinks. For a wall shape that varies smoothly with V, the slope at V_co is

c′ ≡ dc/dV = (dA/dV) / ∫ U′² dξ > 0,

because A itself is zero there.

PROBLEM 4. Added current widens the filament

The finger has length W and current-carrying depth h. The current density j(u,V) has j_u > 0 and j_V ≥ 0; write j₁ and j₃ for its values in the two states. A bright region of width w fills one end. Both plateaus are long compared with the wall, and the total current I is imposed. What does a small added current ΔI do?

Solution. Place the edge of the bright region so that the wall adds no excess current:

I = h [ w j₃ + (W − w) j₁ ].

A shift of the whole wall by δ toward the dim side replaces a length δ of dim plateau by bright plateau. It adds h(j₃ − j₁)δ to the current, whatever the wall shape.

At rest V = V_co, so j₁ and j₃ have the same values before and after the addition. The added current must appear as width:

Δw = ΔI / [h (j₃ − j₁)].

To see that the clamp reaches this new rest state, let the plateaus follow V. From f(u_i,V) = 0,

du_i/dV = −f_V/f_u > 0 for i = 1, 3.

Both plateau currents rise with V, and

S = w dj₃/dV + (W − w) dj₁/dV > 0.

Before the wall has moved, ΔI is carried by a voltage rise ΔV₀ = ΔI/(hS). By Problem 3 the wall then advances. At fixed I, an advance dw lowers the voltage by (j₃ − j₁) dw/S. To first order, with dw/dt = c′(V − V_co),

d(V − V_co)/dt = −(V − V_co)/T,  T = S / [c′ (j₃ − j₁)].

The voltage returns to V_co and the filament keeps the width Δw. In this broad limit the characteristic at rest is a vertical line in a plot of I against V.

PROBLEM 5. A model for collector avalanche injection

An npn clamp has a lightly doped collector between base and n⁺ contact. Let n be the electron density in this collector, taken as uniform from base to contact, and u = n/n₀. Assume the balance

τ f(u,V) = s − u + b u² − u³,  b = V/V_b,  0 < s < 1/(3√3).

Here s is a background supply and −u a linear loss. The term b u² is avalanche injection: one factor u counts the ionising electrons, the other represents the ionisation raised by their charge. The term −u³ is a loss at high density. Find the uniform states and their voltage limits.

Solution. Setting f = 0 gives

V = V_b (u + 1/u − s/u²),

dV/du = V_b (u³ − u + 2s)/u³.

The cubic u³ − u + 2s has its minimum for positive u at u = 1/√3, with value 2s − 2/(3√3) < 0. It therefore has two positive zeros u_t < u_h. V rises up to u_t, falls between u_t and u_h, and rises again. This is an S-shaped characteristic, with V_t = V(u_t) and V_h = V(u_h). Between these voltages there are three states. Moreover f_V = u²/(τV_b) > 0, so the premises of Problems 1 to 3 hold.

PROBLEM 6. Coexistence voltage and wall of the model

Find V_co, the two states, and the wall profile.

Solution. Put u = b/3 + q. The quadratic term cancels:

τ f = F₀ + a² q − q³,

F₀ = s − b/3 + 2b³/27,  a² = b²/3 − 1.

In terms of the zeros, τf = −(u − u₁)(u − u₂)(u − u₃), and direct integration gives

τ A = (u₃ − u₁)³ (u₁ + u₃ − 2u₂)/12.

Thus A = 0 means that u₂ lies midway between u₁ and u₃. The three zeros in q have sum zero, so the middle one is q = 0, and F₀ = 0. Conversely, F₀ = 0 with a² > 0 gives the zeros −a, 0, a.

Solve F₀ = 0 with b = √6 cos φ. Since 4cos³φ − 3cos φ = cos 3φ, the condition becomes (√6/9) cos 3φ = −s, and

V_co = √6 V_b cos[ ⅓ arccos(−3√6 s/2) ].

For the stated range of s this root has b > √3, so a² > 0. There dF₀/db = 2b²/9 − 1/3 > 0, which excludes a second root with b > √3. The states are

u₁ = b/3 − a,  u₃ = b/3 + a.

With L = √(Dτ), the equation at rest is L² q_yy = q³ − a² q. Its wall is

q = a tanh(κy/2),  κ = √2 a/L.

Check: the left side is −½ a κ² L² tanh(κy/2)[1 − tanh²(κy/2)], the right side is −a³ tanh(κy/2)[1 − tanh²(κy/2)], and they agree for κ² = 2a²/L².

For the speed slope, use U′ = (U − u₁)(u₃ − U)/(√2 L), so that ∫U′² dξ = ∫U′ dU = (u₃ − u₁)³/(6√2 L). Also dA/dV = (u₃³ − u₁³)/(3τV_b). With u₃ − u₁ = 2a,

c′ = √2 L (u₃³ − u₁³) / (4 a³ τ V_b).

PROBLEM 7. How broad is broad?

The finger ends carry no lateral flux: u_y = 0. The wall centre lies at distance l₃ from the bright end and l₁ from the dim end. Find the leading voltage shift for κl₁ ≫ 1 and κl₃ ≫ 1.

Solution. Let the end values be u₁ + δ₁ and u₃ − δ₃. The integration of Problem 1, now between the ends, makes the area between these two values zero. Near each state f ≈ −(2a²/τ)(u − u_i). Restoring the two missing end pieces gives

A(V) = (a²/τ)(δ₃² − δ₁²).

The tail of the wall differs from its plateau by 2a exp(−κ|y|). The no-flux end adds a mirror tail and doubles this value, so δ_i = 4a exp(−κl_i). Divide A by dA/dV:

V − V_co = 48 a⁴ V_b [exp(−2κl₃) − exp(−2κl₁)] / (u₃³ − u₁³).

A short bright region needs a voltage above V_co. The shift vanishes exponentially as both plateaus grow, which justifies the rest voltage used in Problem 4.

PROBLEM 8. A silicon npn clamp

Apply the rule to a finger with W = 200 µm and h = 2 µm at I = 100, 200 and 300 mA. The following parameters are assumed for the model:

s = 0.1, V_b = 6 V, n₀ = 5 × 10¹⁶ cm⁻³
τ = 1 ns, D = 20 cm²/s
electron drift speed v = 10⁷ cm/s
collector thickness d = 0.5 µm, donor density N_D = 2 × 10¹⁶ cm⁻³

The current density is j = e v n, with e the elementary charge. The hole current and hole charge in the collector are left out, and the whole clamp voltage is assigned to the collector. Silicon has the static dielectric constant ε_r = 11.7 (compiled value, Ioffe Institute, 300 K).

(a) Find the voltages and states.
(b) Find where the collector field peaks in each state.
(c) Find the filament widths.
(d) Follow an added current of 10 mA from I = 200 mA.

Solution (a). Problem 5 gives V_t = 16.2 V and V_h = 11.3 V. Problem 6 gives

V_co = 11.71 V,

with u₁ = 0.131, u₂ = 0.650 and u₃ = 1.17. The current densities are

j₁ = 1.05 × 10⁴ A/cm²,
j₃ = 9.37 × 10⁴ A/cm².

The wall has the tail length 1/κ = 1.93 µm.

(b) Let x run from the base (x = 0) to the n⁺ contact (x = d), and let E be the magnitude of the field, which points toward the base. Gauss's law gives dE/dx = e(n − N_D)/(ε_r ε₀). With ∫E dx = V,

E(x) = V/d + e(n − N_D)(x − d/2)/(ε_r ε₀).

At V_co:

state | E at base | E at n⁺ contact
dim | 286 kV/cm | 182 kV/cm
bright | 85.4 kV/cm | 383 kV/cm

In the dim state n < N_D, and the field peaks at the base. In the bright state n > N_D, and the peak sits at the n⁺ contact. Both regions carry the same voltage.

(c) The wholly dim finger carries h W j₁ = 42.1 mA and the wholly bright one h W j₃ = 375 mA. All three imposed currents lie between these values. From Problem 4, w = (I/h − W j₁)/(j₃ − j₁):

I | bright width w | dim width W − w
100 mA | 34.8 µm | 165 µm
200 mA | 94.9 µm | 105 µm
300 mA | 155 µm | 44.9 µm

The profile is antisymmetric about its centre and j is linear in u, so w is also the distance l₃ of Problem 7. For all three filaments the leading voltage shift is smaller than 0.001 mV. A bright region of 10 µm would instead need 0.406 mV above V_co.

(d) The plateaus settle at the rate 2a²/τ, hence in the time τ/(2a²) = 1.86 ns. In the model du_i/dV = u_i²/(2a²V_b), which gives

S = e v n₀ [w u₃² + (W − w) u₁²]/(2a²V_b).

Once the plateaus have settled, the added current raises the voltage by ΔV₀ = 0.153 V. The wall starts toward the dim side at c′ΔV₀ = 0.146 µm/ns, to first order in ΔV₀. The excess voltage decays with T = 41.2 ns. The plateau time is less than a tenth of T, consistent with plateaus that follow V. In the end the voltage is again V_co, and the filament is wider by

Δw = 6.01 µm.

The bright current density remains j₃. The clamp carries the added current by area, at the voltage where the two lobes of f balance.